# Apparent mass gain from reduced air buoyancy in thermogravimetry

## Problem

A solid sample of volume $V=1\ \mathrm{cm^3}$ hangs from a balance into a furnace that is open to the room. The balance stays at room temperature and is zeroed with the sample hanging in air at $T_0=293$ K. The sample and the air around it are then heated to $T_1=1273$ K. Show that the reading rises by about 0.9 mg even if the sample neither gains nor loses matter.

Take the air as a dry ideal gas at rest, at a constant pressure $p=101325$ Pa and with molar mass $M=28.966$ g/mol. Take the sample as rigid and inert. A rise of the reading counts as positive.

## Hints

1. The suspension carries the weight of the sample minus the upward force of the air. Which of the two depends on temperature?
2. To find the force of the air, compare the sample with a body of air that has the same shape and the same place.
3. The furnace is open. Which quantity stays fixed when its air is heated, the density or the pressure?
4. Subtract the cold reading from the hot one before inserting numbers. The mass of the sample should drop out.

## Solution

### The force of the air

Let $z$ point upward and let $g$ be the acceleration of gravity. In air at rest, the pressure below a thin layer must exceed the pressure above it by the weight of the layer per unit area. Hence

$$\frac{dp}{dz}=-\rho g ,$$

where $\rho$ is the air density. The air pushes on each surface element $dA$ of the sample along the inward normal. With $\mathbf n$ the outward normal, the total force is

$$\mathbf F=-\oint p\,\mathbf n\,dA .$$

The pressure on the surface depends on height alone, so the same function $p(z)$ can be continued through the space that the sample fills. This is the comparison of the second hint. The divergence theorem then gives

$$\mathbf F=-\int_V \nabla p\,dV=+\int_V \rho g\,\hat{\mathbf z}\,dV=\rho gV\,\hat{\mathbf z}.$$

The two minus signs cancel, so the force points upward. In the last step $\rho$ was taken as uniform. Over a height of 1 cm the pressure of cold air changes by $\rho g\times 0.01\ \mathrm m\approx 0.12$ Pa, about one part in a million of $p$, and at uniform temperature the density changes by the same fraction. The shape of the sample has dropped out; its volume remains.

### The change of the reading

The suspension carries the force $(m-\rho V)g$, where $m$ is the true mass. Expressed as a mass, the load is $m-\rho V$. With $\rho_0$ and $\rho_1$ for the cold and the hot air,

$$\Delta m=(m-\rho_1V)-(m-\rho_0V)=(\rho_0-\rho_1)V .$$

Hot air is thinner and lifts the sample less, so the balance carries more. The reading rises because an upward force has become weaker.

A balance is calibrated with weights that are themselves buoyed up by room air. A steel weight of mass $w$ and density $\rho_s$ has the volume $w/\rho_s$ and pulls with the force $w(1-\rho_0/\rho_s)g$. The reading is the $w$ that pulls as strongly as the sample:

$$w=\frac{m-\rho V}{1-\rho_0/\rho_s}.$$

The denominator is the same for both readings, since the balance stays cold. For $\rho_s=8.0\ \mathrm{g/cm^3}$ it differs from one by $1.2048/8000=1.5\times10^{-4}$. This raises $\Delta m$ by 0.00014 mg, and the factor is dropped from here on.

### The two densities

An amount $n$ of ideal gas in a volume $V_g$ obeys $pV_g=nRT$ and has the mass $nM$. Its density is therefore

$$\rho=\frac{nM}{V_g}=\frac{pM}{RT}.$$

Because the furnace is open, heated air expands and flows out while $p$ stays the same. Inserting the density at both temperatures gives

$$\Delta m=\frac{pMV}{R}\left(\frac1{T_0}-\frac1{T_1}\right)=\rho_0V\left(1-\frac{T_0}{T_1}\right).$$

### Numbers

The cold density is

$$\rho_0=\frac{101325\times0.028966}{8.3145\times293}\ \mathrm{kg/m^3}=1.2048\ \mathrm{mg/cm^3},$$

since $1\ \mathrm{kg/m^3}$ equals $1\ \mathrm{mg/cm^3}$. At constant pressure the hot density is

$$\rho_1=1.2048\times\frac{293}{1273}\ \mathrm{mg/cm^3}=0.2773\ \mathrm{mg/cm^3}.$$

For $1\ \mathrm{cm^3}$ this gives

$$\Delta m=(1.2048-0.2773)\ \mathrm{mg}=0.9275\ \mathrm{mg}\approx0.9\ \mathrm{mg},$$

which is the value to be shown. As a test of the force law, the hydrostatic pressure was integrated numerically over an egg-shaped surface enclosing $1\ \mathrm{cm^3}$. The difference between the cold and the hot force, divided by $g$, is again 0.9275 mg.

### How the gain grows during heating

With $T$ in place of $T_1$, the derivative of the gain is

$$\frac{d\Delta m}{dT}=\rho_0V\frac{T_0}{T^2}.$$

At 293 K this is $1.2048/293=0.0041$ mg/K. At 1273 K it is $0.2773/1273=0.00022$ mg/K, because $\rho_0T_0/T_1=\rho_1$. An error of 10 K in the hot temperature thus changes the result by about 0.002 mg.

Half of the final gain has appeared at the temperature $T_h$ for which

$$\frac1{T_0}-\frac1{T_h}=\frac12\left(\frac1{T_0}-\frac1{T_1}\right).$$

Solving for $1/T_h$ gives

$$\frac1{T_h}=\frac12\left(\frac1{T_0}+\frac1{T_1}\right),\qquad T_h=\frac{2T_0T_1}{T_0+T_1}=476\ \mathrm K .$$

The midpoint of the temperature range is 783 K. A curve of reading against temperature therefore rises steeply at first and then flattens, which could be mistaken for a fast reaction that slows down.

For $T_1\gg T_0$ the gain approaches $\rho_0V=1.20$ mg, the whole cold buoyancy. At 1273 K, 77% of it has already gone.

### A real sample

Let the sample be a cube of 1 cm edge made of a chromia-forming nickel-chromium alloy. A rough density of $8.4\ \mathrm{g/cm^3}$ gives a mass of 8.4 g, so the apparent gain is 110 parts per million of the sample mass. The real alloy expands. With a rough mean linear expansion $\alpha=1.7\times10^{-5}\ \mathrm{K^{-1}}$, its volume grows by the factor $(1+\alpha\times980\ \mathrm K)^3=1.051$. The larger hot volume displaces more hot air, and the gain falls by $0.2773\times0.0508=0.014$ mg to 0.913 mg. The assumption that matters more is that of air at rest. A draught of speed $u$ drags the sample with the force $\tfrac12C_D\rho_1u^2S$, where $S$ is the cross-section. For a sphere of $1\ \mathrm{cm^3}$, $S=1.21\ \mathrm{cm^2}$. With a rough drag coefficient $C_D=5$, taken for a Reynolds number near 7, and an assumed upward draught of 10 cm/s, the reading falls by about 0.09 mg, or 9% of $\Delta m$. A downward draught of the same speed raises it by as much. The walls of the furnace tube are left out of this estimate.

The state of the room air matters less:

- **Barometric pressure.** The gain is proportional to $p$. If the pressure is lower by 2000 Pa throughout the run, the gain is smaller by 0.018 mg.
- **Humidity.** Water vapour is lighter than dry air. A rough vapour pressure of 1150 Pa lowers the gain by 0.004 mg.
- **Non-ideality.** With a rough size of $20\ \mathrm{cm^3/mol}$ for the second virial coefficient at both temperatures, the gain changes by at most 0.0011 mg. The coefficient of hot air is somewhat larger, but the hot term makes up only about 5% of this figure, and the coefficient of cold air is well below the value used.

Expansion, humidity and the lower pressure together take off about 0.04 mg, which leaves 0.89 mg. The figure of 0.9 mg thus survives these corrections, but the assumed upward draught would bring the reading down to about 0.8 mg. A blank run with an inert body of the same size and shape, in the same place and with the same heating and gas flow, measures buoyancy and drag together, apart from the difference in thermal expansion between the two bodies. For a blank that hardly expands, this difference is the 0.014 mg found above. The crucible and the heated part of the suspension also displace air, so their volumes must be added to $V$ or be present in the blank run.

## Variation 1: a sealed furnace

**Question.** What is the gain if the air is sealed in a rigid vessel and all of it is heated to $T_1$? What changes if part of the vessel stays cold?

**Solution.** If all the air is heated uniformly, neither its mass nor its volume changes. Then $\rho_1=\rho_0$ and $\Delta m=0$. The pressure rises by the factor $T_1/T_0=4.3$, which offsets the factor $T_0/T_1$ in the ideal gas law. Heating alone does not reduce buoyancy; the air has to leave the neighbourhood of the sample.

Now let a gas volume $V_h$ be heated while a connected volume $V_c$, which contains the balance, stays at $T_0$. The pressure is the same in both parts, and the total amount of gas is conserved:

$$\frac{p_0(V_h+V_c)}{T_0}=p_1\left(\frac{V_h}{T_1}+\frac{V_c}{T_0}\right).$$

Multiplying by $T_0T_1$ and solving for the pressure ratio gives

$$\frac{p_1}{p_0}=\frac{(V_h+V_c)\,T_1}{V_hT_0+V_cT_1}.$$

The density of the hot air is proportional to $p_1/T_1$, so

$$\frac{\rho_1}{\rho_0}=\frac{p_1}{p_0}\,\frac{T_0}{T_1}=\frac{(V_h+V_c)\,T_0}{V_hT_0+V_cT_1}.$$

For $V_c=0$ the ratio is one and the gain vanishes. For $V_c\gg V_h$ it tends to $T_0/T_1$, and the result for the open furnace returns. A sealed apparatus with a large cold balance chamber therefore behaves almost like an open one.

## Variation 2: a rate constant from the reading

**Question.** The alloy cube has the area $A=6\ \mathrm{cm^2}$ and takes up oxygen by the parabolic law $m_{ox}=A\sqrt{kt}$, with a rough value $k=1.0\times10^{-11}\ \mathrm{g^2\,cm^{-4}\,s^{-1}}$ at 1273 K. It is heated so fast that oxidation on the way up can be ignored. Which $k$ follows from one reading after an hour if buoyancy is forgotten? How can the error be avoided?

**Solution.** The true uptake is

$$m_{ox}=6\sqrt{1.0\times10^{-11}\times3600}\ \mathrm g=1.138\ \mathrm{mg}.$$

The balance, zeroed cold, shows $m_{ox}+\Delta m=2.066$ mg. Inserting this sum into the parabolic law gives the apparent constant

$$k_{app}=\frac{(m_{ox}+\Delta m)^2}{A^2t}=k\left(1+\frac{\Delta m}{m_{ox}}\right)^2=k\left(1+\frac{0.9275}{1.138}\right)^2=3.29\,k .$$

The rate constant comes out more than three times too large. The error shrinks with time, since $\Delta m/m_{ox}$ falls as $1/\sqrt t$.

Several readings at constant temperature separate the two contributions. The reading is

$$w(t)=\Delta m+A\sqrt k\,\sqrt t ,$$

a straight line in $\sqrt t$. Buoyancy sets the intercept and oxidation sets the slope. A fit to ten simulated readings between 360 s and 3600 s gives an intercept of 0.9276 mg and 1.0003 times the true $k$. The small excess in $k$ comes from the steel weights: they multiply the slope by 1.00015, and $k$ is proportional to the square of the slope.

**Slow heating.** The straight line requires that oxidation starts at $t=0$. For a changing temperature the parabolic law reads $d(m_{ox}^2)/dt=A^2k(T)$. Let $k(T)$ follow an Arrhenius law with a rough activation energy $E=250$ kJ/mol, and let the heating rate be $\beta=10$ K/min. The ramp then counts as a time

$$t_r=\frac1\beta\int_{T_0}^{T_1}\exp\left[-\frac ER\left(\frac1T-\frac1{T_1}\right)\right]dT=299\ \mathrm s$$

at the hot end. It leaves a real uptake of $6\sqrt{1.0\times10^{-11}\times299}\ \mathrm g=0.328$ mg. When the hold begins, the reading is thus $0.93+0.33=1.26$ mg, and about a quarter of it is oxygen.

During the hold, $m_{ox}=A\sqrt{k(t+t_r)}$, so the readings must be plotted against $\sqrt{t+t_r}$ to give a straight line. Zeroing the balance at the start of the hold removes the buoyancy term but also hides the oxide already formed. After one hour the total uptake is $\sqrt{1.138^2+0.328^2}=1.184$ mg, while the new zero shows $1.184-0.328=0.856$ mg. Used in the simple law with $t=3600$ s, this gives $(0.856/1.138)^2=0.57$ times the true $k$. The error has changed sign.

These rate constants rest on parabolic growth of an oxide that stays on the sample. At this temperature chromia in air also evaporates slowly as an oxide vapour, and scale may flake off. Both lower the reading, and neither is sized here. The numerical output below lists the main inputs and results.

## Calculated quantities

```
sample volume: 1.0 cm^3
cold and hot temperature: 293, 1273 K
air pressure: 101325 Pa
molar mass of air: 28.966 g/mol
air density, cold: 1.2048 mg/cm^3
air density, hot: 0.2773 mg/cm^3
buoyancy, cold: 1.2048 mg
buoyancy, hot: 0.2773 mg
apparent gain, formula: 0.9275 mg
apparent gain, surface pressure: 0.9275 mg
gain in sealed vessel, size: 0.0000 mg
half-gain temperature: 476.4 K
midpoint of the ramp: 783.0 K
rough alloy density: 8.4 g/cm^3
sample mass: 8.4 g
gain / sample mass: 110 ppm
sample area: 6.0 cm^2
rough parabolic constant: 1.0e-11 g^2 cm^-4 s^-1
hold time: 3600 s
true oxygen uptake in hold: 1.138 mg
reading after hold, cold zero: 2.066 mg
one-point constant: 3.29e-11 g^2 cm^-4 s^-1
one-point constant / true: 3.29
slope constant / true: 1.0003
intercept of sqrt(t) line: 0.9276 mg
NEGLECTED EFFECTS (change of the reading)
rough linear expansion: 1.7e-05 1/K
volume growth of sample: 5.08 %
expansion: -0.0141 mg
gain with expansion: 0.9134 mg
rough vapour pressure, humid air: 1150 Pa
humidity: -0.0040 mg
rough virial bound: 20 cm^3/mol
non-ideal gas, at most: 0.0011 mg
pressure lower by 2000 Pa: -0.0183 mg
steel weight density: 8.0 g/cm^3
weight calibration: +0.00014 mg
oxide volume, at most: 0.00019 mg
rough upward draught: 10 cm/s
rough hot air viscosity: 5.0e-05 Pa s
Reynolds number: 6.9
rough drag coefficient: 5
upward draught: -0.085 mg
ramp rate: 10 K/min
rough activation energy: 250 kJ/mol
ramp as time at hot end: 299 s
real oxygen uptake in ramp: +0.328 mg
```
